# Unfolding the lower band of a chain with alternating onsite energies: a numerical check

```python
"""Unfolding the lower band of a chain with alternating onsite energies.

Result under test: for onsite energies +D (A sites) and -D (B sites),
nearest-neighbour matrix element -t (t > 0), spacing a and D = 2t, the
lower band at supercell wavevector K = 0 has spectral weight
(2 + sqrt(2))/4 = 0.854 at the primitive zone centre k = 0.
General lower-band weight: W(k) = [1 + 2t cos(ka)/sqrt(D^2+4t^2cos^2(ka))]/2.
Energies are in eV, lengths in nm.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh

t = 0.5
D = 2 * t
a = 0.4
n_sites = 40


def ring_hamiltonian(hop, onsite, alternation=0.0, second_A=0.0, second_B=0.0):
    """Real-space ring; even sites are A, odd sites are B."""
    H = np.zeros((n_sites, n_sites))
    for i in range(n_sites):
        sign = 1 if i % 2 == 0 else -1
        H[i, i] = sign * onsite
        j = (i + 1) % n_sites
        H[i, j] = H[j, i] = -hop * (1 + sign * alternation)
        m = (i + 2) % n_sites
        H[i, m] = H[m, i] = -(second_A if sign == 1 else second_B)
    return H


def ground_state(H):
    """Lowest energy, its weights on all primitive k, and its B population."""
    energies, states = np.linalg.eigh(H)
    psi = states[:, 0]
    weights = np.abs(np.fft.fft(psi))**2 / n_sites
    return energies[0], weights, np.sum(psi[1::2]**2)


def weight_formula(ka, hop, onsite):
    c = 2 * hop * np.cos(ka)
    return 0.5 * (1 + c / np.sqrt(onsite**2 + c**2))


# Exact value from the symbolic eigenvector of the K = 0 matrix (units of t)
M = sp.Matrix([[2, -2], [-2, -2]])
lower = [(val, vecs[0]) for val, mult, vecs in M.eigenvects() if val < 0][0]
v = lower[1]
exact_weight = (v[0] + v[1])**2 / (2 * (v[0]**2 + v[1]**2))
assert sp.simplify(exact_weight - (2 + sp.sqrt(2)) / 4) == 0
assert sp.simplify(lower[0] + 2 * sp.sqrt(2)) == 0

# Ring ground state, projected on plane waves over the sites
H = ring_hamiltonian(t, D)
E0, w, pop_B = ground_state(H)
half = n_sites // 2
W0, Wpi = w[0], w[half]
assert abs(W0 - (2 + np.sqrt(2)) / 4) < 1e-10
assert abs(W0 + Wpi - 1) < 1e-10
assert abs(E0 + 2 * np.sqrt(2) * t) < 1e-10

# Eigenvector of the 2x2 matrix at K = 0
vals2, vecs2 = np.linalg.eigh(np.array([[D, -2 * t], [-2 * t, -D]]))
cA, cB = np.abs(vecs2[:, 0])
assert vecs2[0, 0] * vecs2[1, 0] > 0
assert abs(cA - np.sin(np.pi / 8)) < 1e-12
assert abs(cB - np.cos(np.pi / 8)) < 1e-12

# Whole lower band: projector on all states below the gap
energies, states = np.linalg.eigh(H)
low = energies < 0
ka = 2 * np.pi * np.arange(n_sites) / n_sites
waves = np.exp(1j * np.outer(np.arange(n_sites), ka)) / np.sqrt(n_sites)
overlap2 = np.abs(states.T @ waves)**2
W_low = overlap2[low].sum(axis=0)
E_low = (energies[low] @ overlap2[low]) / W_low
assert low.sum() == half
assert np.allclose(W_low, weight_formula(ka, t, D), atol=1e-10)
assert np.allclose(E_low, -np.sqrt(D**2 + 4 * t**2 * np.cos(ka)**2), atol=1e-9)
assert np.allclose(W_low + np.roll(W_low, half), 1, atol=1e-10)
gap = energies[~low].min() - energies[low].max()
assert abs(gap - 2 * D) < 1e-10

# Weights from mean energy and levels -|E|, +|E|: W_low - W_up = 2t/|E|
mean_energy = energies @ overlap2[:, 0]
assert abs(mean_energy + 2 * t) < 1e-10
W_from_mean = 0.5 * (1 + mean_energy / E0)
assert abs(W_from_mean - W0) < 1e-10

# Sign of the hopping, and a single isolated pair
w_flip = ground_state(ring_hamiltonian(-t, D))[1]
assert abs(w_flip[0] - Wpi) < 1e-10 and abs(w_flip[half] - W0) < 1e-10
pair = np.linalg.eigh(np.array([[D, -t], [-t, -D]]))[1][:, 0]
W_pair = 0.5 * pair.sum()**2
assert abs(W_pair - 0.5 * (1 + t / np.hypot(D, t))) < 1e-12

# Site population equals the weight only when D = 2t
E1, w1, pop1 = ground_state(ring_hamiltonian(t, t))
assert abs(pop_B - W0) < 1e-10 and abs(pop1 - w1[0]) > 0.1
assert abs(pop1 - 0.5 * (1 + t / abs(E1))) < 1e-10
assert abs(w1[0] - weight_formula(0, t, t)) < 1e-10

# Weak-potential estimate of the lost weight
D_weak = 0.02 * t
lost_weak = ground_state(ring_hamiltonian(t, D_weak))[1][half]
assert abs(lost_weak / (D_weak / (4 * t))**2 - 1) < 1e-3
lost_estimate = (D / (4 * t))**2

# Plane-wave unfolding with compact orbitals on a grid over one supercell
n_grid = 4000
x = np.arange(n_grid) * 2 * a / n_grid


def orbital(centre, width):
    d = x - centre
    f = np.where(np.abs(d) < width / 2, np.cos(np.pi * d / width)**2, 0.0)
    return f / np.sqrt(np.sum(f**2))


def plane_wave_weights(width_A, width_B):
    psi = cA * orbital(0.5 * a, width_A) + cB * orbital(1.5 * a, width_B)
    p = np.abs(np.fft.fft(psi))**2
    p /= p.sum()
    return p[::2].sum(), p[0]


wide, narrow = 0.8 * a, 0.5 * a
W_pw, W_G0 = plane_wave_weights(wide, wide)
assert abs(W_pw - W0) < 1e-10 and W_G0 < W_pw - 0.05
W_shape, _ = plane_wave_weights(wide, narrow)
O_shape = np.sum(orbital(0.5 * a, wide) * orbital(0.5 * a, narrow))
assert abs(W_shape - 0.5 * (1 + 2 * cA * cB * O_shape)) < 1e-10

# Neglected couplings
W_alt = ground_state(ring_hamiltonian(t, D, alternation=0.1))[1][0]
t2 = 0.1 * t
W_equal2 = ground_state(ring_hamiltonian(t, D, 0.0, t2, t2))[1][0]
W_unequal2 = ground_state(ring_hamiltonian(t, D, 0.0, t2, 0.0))[1][0]
assert abs(W_alt - W0) < 1e-10 and abs(W_equal2 - W0) < 1e-10
assert abs(W_unequal2 - weight_formula(0, t, D - t2)) < 1e-10

# Neighbour overlap s: generalized eigenproblem on the whole ring
s = 0.1
S = np.eye(n_sites)
for i in range(n_sites):
    j = (i + 1) % n_sites
    S[i, j] = S[j, i] = s
c = eigh(H, S)[1][:, 0]
uniform = np.ones(n_sites)
W_overlap = (uniform @ S @ c)**2 / (uniform @ S @ uniform)
ratio2 = (D / (2 * t))**2 * (1 - 4 * s**2)
assert abs(W_overlap - 0.5 * (1 + 1 / np.sqrt(1 + ratio2))) < 1e-10

print(f"hopping t = {t:.3f} eV")
print(f"onsite energies = +{D:.3f} and -{D:.3f} eV")
print(f"site spacing a = {a:.3f} nm")
print(f"primitive zone boundary pi/a = {np.pi / a:.3f} 1/nm")
print(f"sites in the ring = {n_sites}")
print(f"lower level at K=0 = {E0:.4f} eV")
print(f"upper level at K=0 = {vals2[1]:.4f} eV")
print(f"gap between the bands = {gap:.4f} eV")
print(f"lower-state amplitudes at K=0: cA = {cA:.4f}, cB = {cB:.4f}")
print(f"exact weight at k=0 (symbolic) = {float(exact_weight):.6f}")
print(f"ring: lower-band weight at k=0 = {W0:.6f}")
print(f"ring: lower-band weight at k=pi/a = {Wpi:.6f}")
print(f"mean energy of the k=0 plane wave = {mean_energy:.4f} eV")
print(f"weight at k=0 from mean energy = {W_from_mean:.6f}")
print("lower band along the primitive zone:")
for idx in (0, 5, 10, 15, 20):
    print(f"  ka/pi = {ka[idx] / np.pi:.2f}: E = {E_low[idx]:.4f} eV,"
          f" weight = {W_low[idx]:.4f}")
print(f"weight at k=0, hopping sign reversed = {w_flip[0]:.4f}")
print(f"symmetric weight of an isolated pair = {W_pair:.4f}")
print(f"B population at K=0, D=2t = {pop_B:.4f}")
print(f"D=t: weight at k=0 = {w1[0]:.4f}, B population = {pop1:.4f}")
print(f"lost weight, weak-potential estimate = {lost_estimate:.4f}")
print(f"orbital width, A and B alike = {wide:.3f} nm")
print(f"plane-wave sum over primitive G = {W_pw:.4f}")
print(f"share of the single G=0 plane wave = {W_G0:.4f}")
print(f"B orbital narrowed to {narrow:.3f} nm: overlap O = {O_shape:.4f}")
print(f"weight at k=0 with the narrowed B orbital = {W_shape:.4f}")
print(f"weight at k=0, hopping alternating by 10 % = {W_alt:.4f}")
print(f"second-neighbour hopping used = {t2:.3f} eV")
print(f"weight at k=0, that hopping on A and B = {W_equal2:.4f}")
print(f"weight at k=0, that hopping on A only = {W_unequal2:.4f}")
print(f"weight at k=0, neighbour overlap {s:.2f} = {W_overlap:.4f}")
print("checks complete")
```

Output:

```
hopping t = 0.500 eV
onsite energies = +1.000 and -1.000 eV
site spacing a = 0.400 nm
primitive zone boundary pi/a = 7.854 1/nm
sites in the ring = 40
lower level at K=0 = -1.4142 eV
upper level at K=0 = 1.4142 eV
gap between the bands = 2.0000 eV
lower-state amplitudes at K=0: cA = 0.3827, cB = 0.9239
exact weight at k=0 (symbolic) = 0.853553
ring: lower-band weight at k=0 = 0.853553
ring: lower-band weight at k=pi/a = 0.146447
mean energy of the k=0 plane wave = -1.0000 eV
weight at k=0 from mean energy = 0.853553
lower band along the primitive zone:
  ka/pi = 0.00: E = -1.4142 eV, weight = 0.8536
  ka/pi = 0.25: E = -1.2247 eV, weight = 0.7887
  ka/pi = 0.50: E = -1.0000 eV, weight = 0.5000
  ka/pi = 0.75: E = -1.2247 eV, weight = 0.2113
  ka/pi = 1.00: E = -1.4142 eV, weight = 0.1464
weight at k=0, hopping sign reversed = 0.1464
symmetric weight of an isolated pair = 0.7236
B population at K=0, D=2t = 0.8536
D=t: weight at k=0 = 0.9472, B population = 0.7236
lost weight, weak-potential estimate = 0.2500
orbital width, A and B alike = 0.320 nm
plane-wave sum over primitive G = 0.8536
share of the single G=0 plane wave = 0.4552
B orbital narrowed to 0.200 nm: overlap O = 0.9340
weight at k=0 with the narrowed B orbital = 0.8302
weight at k=0, hopping alternating by 10 % = 0.8536
second-neighbour hopping used = 0.050 eV
weight at k=0, that hopping on A and B = 0.8536
weight at k=0, that hopping on A only = 0.8625
weight at k=0, neighbour overlap 0.10 = 0.8571
checks complete
```
